Schottky barrier slope with uniform interface states behind a thin layer

**What goes wrong without the states**

Suppose a contact to n-type GaAs is designed by subtracting the electron affinity, 4.07 eV, from the metal work function. Changing the metal from 4.3 to 5.5 eV should then raise the barrier by 1.2 eV, from 0.23 to 1.43 eV. The last value exceeds the gap of 1.42 eV, so the rule has already left its own range. With a thin layer at the contact and interface states behind it, the model below gives a change of only 0.22 eV for the same metals. The missing 1 eV is dropped across about a nanometre, and the task is to find how the drop is shared.

**Conventions**

All energies refer to electrons, and the contact is at zero bias, so one Fermi level E_F runs through it. The metal work function is φ_m. The semiconductor has affinity χ and gap E_g. The barrier φ_b is the conduction-band edge at the interface minus E_F. The layer has thickness d and permittivity ε; the semiconductor has permittivity ε_s. The elementary charge e is positive, and charges Q are per area.

**Stage 1: a layer without charge behind it**

The vacuum level lies at E_F + φ_m on the metal side of the layer and at E_F + φ_b + χ on the semiconductor side. The electron energy therefore falls across the layer by

Δ = φ_m − χ − φ_b.

Electron energy is −e times the electric potential, so the potential rises by Δ/e from metal to semiconductor. The field, counted positive towards the semiconductor, is minus this rise divided by d:

F = −Δ/(ed).

There is no field deep in the metal. Gauss's law gives the metal surface charge

Q_m = εF = −εΔ/(ed).

If nothing behind the layer is charged, neutrality requires Q_m = 0. Then Δ = 0 and

φ_b = φ_m − χ.

This is the Schottky–Mott rule, with slope one. It needs a layer without a voltage across it, and any net charge on the semiconductor side spoils that.

**Stage 2: uniform interface states**

Now place D states per area and energy in a sheet at the semiconductor side of the layer. Each state holds one electron. The sheet is neutral when its states are filled up to a neutrality level E_n, which lies φ_0 above the valence-band edge. With Fermi occupation f(E) and a step function θ, the sheet charge is

Q_ss = −eD ∫ [f(E) − θ(E_n − E)] dE.

The thermal smearing drops out. Since f(E_F + x) = 1 − f(E_F − x), the electrons excited above E_F match the holes left below it, and f may be replaced by a step at E_F. What remains is the interval between the two steps:

Q_ss = −eD(E_F − E_n).

Strictly, the states end at the band edges. The missing tails are of order kT times exp(−distance to the edge/kT), which is negligible while E_F stays many kT inside the gap.

The conduction-band edge at the interface is E_F + φ_b, and the valence-band edge is lower by E_g. Hence

E_n = E_F + φ_b − E_g + φ_0,
E_F − E_n = B − φ_b, with B = E_g − φ_0,
Q_ss = −eD(B − φ_b).

A barrier below B means that E_F is above the neutrality level and the states are negative.

Leave out the depletion charge for the moment. Neutrality gives Q_m = −Q_ss, and the result of stage 1 becomes

Δ = (ed/ε)Q_ss,
φ_m − χ − φ_b = −α(B − φ_b), with α = e²Dd/ε.

Collect the terms in φ_b on one side:

φ_m − χ + αB = (1 + α)φ_b.

Dividing by 1 + α, and using α/(1 + α) = 1 − 1/(1 + α), gives

φ_b = S(φ_m − χ) + (1 − S)(E_g − φ_0),
S = 1/(1 + e²Dd/ε).

For S to be the slope with respect to φ_m, the quantities D, φ_0, d, ε and χ must not change with the metal. A fixed charge or dipole in the layer would shift the line without tilting it.

Two limits check the signs. For D = 0 the Schottky–Mott rule returns. For e²D ≫ ε/d the barrier tends to B, the Bardeen limit: a small shift of E_F from E_n then stores enough charge to support the whole drop. There is also a fixed point. If φ_m − χ = B, then φ_b = B for every D, because the states are neutral and the layer is free of field.

The slope can be read as a capacitive divider. Multiplying numerator and denominator by ε/d,

S = (ε/d)/(ε/d + e²D).

A change in work function acts like a voltage across two capacitances in series: the layer's, ε/d, and that of the states, e²D. The share falling on the states moves the barrier. The slope is one half when D = ε/(e²d).

**First numbers**

The example is epitaxial n-type GaAs with an oxide-like layer. Its rough parameters are d = 1.0 nm, relative permittivities 4.0 for the layer and 12.9 for the semiconductor, D = 1.0×10¹⁴ cm⁻² eV⁻¹, φ_0 = 0.50 eV, doping 1.0×10¹⁶ cm⁻³ and 300 K. Thus B = 1.42 − 0.50 = 0.92 eV.

In the formulas D is counted per joule. If it is counted per eV, one factor e cancels against the unit, and e²D is e times the number of states per area, divided by one volt:

e²D = 16.02 µF/cm²,
ε/d = 3.542 µF/cm²,
α = 16.02/3.542 = 4.52,
S = 1/5.52 = 0.181.

For φ_m = 4.9 eV,

φ_b = 0.181 × 0.83 + 0.819 × 0.92 = 0.904 eV.

The drop is Δ = 0.83 − 0.904 = −0.074 eV. The metal then carries +0.26 µC/cm² and the states −0.26 µC/cm². The barrier is 0.016 eV below B, and 0.016 V times 16.02 µF/cm² gives the same magnitude.

From 4.3 to 5.5 eV the barrier rises from 0.795 to 1.012 eV. The quantity Δ/(ed), which is the layer field counted positive towards the metal (−F), runs from −5.65 to +4.18 MV/cm. It changes sign at φ_m = χ + B = 4.99 eV, the fixed point found above.

**Stage 3: the depletion charge**

The semiconductor also carries charge, from ionized donors of density N. Let w(x) be the conduction-band edge measured from its bulk value, with x pointing into the semiconductor. Electrons follow the Boltzmann law n = N exp(−w/kT), and holes are neglected. Poisson's equation for electron energy reads

w″ = (e²N/ε_s)[1 − exp(−w/kT)].

Multiply by w′ and integrate from the bulk, where w and w′ vanish:

(w′)²/2 = (e²N/ε_s)[w + kT exp(−w/kT) − kT].

At the interface w = φ_b − ξ, where ξ is the bulk conduction-band edge above E_F. This is many kT, so the exponential can be dropped. By Gauss's law the depletion charge is Q_sc = −ε_s w′/e, and w′ is negative there. Therefore

Q_sc = √[2ε_sN(φ_b − ξ − kT)].

The charge behind the layer is now Q_ss + Q_sc, and the balance becomes

φ_m − χ − φ_b = −α(B − φ_b) + edQ_sc/ε.

To differentiate it, define the depletion width W = Q_sc/(eN) and the capacitance

C_D = e dQ_sc/dφ_b = eε_sN/Q_sc = ε_s/W.

The derivative with respect to φ_m is

1 − dφ_b/dφ_m = [α + C_D d/ε] dφ_b/dφ_m,

and therefore

dφ_b/dφ_m = 1/[1 + (e²D + C_D)d/ε].

The simple slope requires C_D ≪ ε/d + e²D. The barrier itself is also shifted. Solving the balance for φ_b as before leaves the extra term

δφ_b = −S e d Q_sc/ε,

with Q_sc taken at the uncorrected barrier to leading order. Positive donor charge lowers the barrier.

With an electron effective mass of 0.067 m_e, ξ = 0.0975 eV. At φ_m = 4.9 eV, W = 334 nm, C_D = 0.0342 µF/cm² and Q_sc = 0.0534 µC/cm². The capacitance is about 0.2 percent of ε/d + e²D. The shift is −0.181 × 0.0534/3.542 V, or −2.7 meV in energy.

These formulas were tested against a numerical solution of the nonlinear Poisson equation across layer and semiconductor, with mobile electrons and holes and an explicit sum over Fermi-occupied interface levels. For the five metals of the example it gives a fitted slope of 0.1807, against 0.1810 from S. At φ_m = 4.9 eV, with the other parameters fixed, the slopes are:

D = 0: numerical 0.990, S = 1
D = 10¹³ cm⁻² eV⁻¹: numerical 0.684, S = 0.689
D = 10¹⁴ cm⁻² eV⁻¹: numerical 0.181, S = 0.181
D = 10¹⁵ cm⁻² eV⁻¹: numerical 0.022, S = 0.022

Even without states the slope at this work function is about 1 percent below one, because the depletion charge remains. For D = 0, holes gather at the interface once φ_m passes about 5.3 eV. With a hole mass of 0.5 m_e the slope is still 0.99 at 5.3 eV, but it is 0.98 at 5.35 eV and 0.92 at 5.4 eV and falls quickly beyond, an effect that the formula with C_D leaves out. The formula containing C_D was compared at these four densities, each with d = 0.5 and 2 nm and dopings of 10¹⁶ and 10¹⁷ cm⁻³. The largest difference, relative to the formula, was 3.5×10⁻⁵, a size set by the step of ±0.05 eV in φ_m used to take the numerical slope.

**Stage 4: states that are not uniform**

Let D vary linearly with energy:

D(E) = D_0[1 + (E − E_n)/a].

When E_F moves relative to the states, their charge changes at the rate

dQ_ss/d(E_F − E_n) = −e ∫ D(E)(−∂f/∂E) dE = −eD(E_F).

The last step holds because −∂f/∂E is even about E_F and has unit area, so the linear part of D averages to its value at the centre. The local slope is thus the previous formula with D replaced by D(E_F). Uniformity is what makes the barrier a straight line in φ_m when C_D is negligible.

Take a = 0.5 eV and D_0 equal to the former D. Write y = E_F − E_n = B − φ_b, in eV. Without thermal smearing, the filled states between E_n and E_F number D_0(y + y²) per area, since 1/(2a) = 1 eV⁻¹. Neglecting Q_sc as well, the balance is

φ_m − χ − B + y = −4.52(y + y²).

For φ_m = 4.4 eV the left side is −0.59 + y, and the root inside the gap is y ≈ 0.10 eV. Then D(E_F) ≈ 1.20D_0 and the slope is about 0.156. For φ_m = 5.4 eV it is 0.41 + y, which gives y ≈ −0.08 eV, D(E_F) ≈ 0.84D_0 and a slope of about 0.208. The numerical solution, with smearing and depletion included, gives 0.155 and 0.207. A single D extracted from a curved plot would be an average over the range that E_F has swept.

**Stage 5: charge that is not at the layer's faces**

On the scale of a nanometre it matters where the charges sit. Suppose the state charge lies at depth λ inside the semiconductor, and read φ_b at that plane. With donor charge neglected between interface and sheet, the displacement there equals that in the layer. A charge Q produces a voltage Qd/ε across the layer and Qλ/ε_s across the extra depth.

The metal also needs a finite length to screen. In the Thomas–Fermi picture its electron density n_m varies as the local kinetic energy to the power 3/2. A small rise w in potential energy changes the density by −3n_m w/(2E_m), where E_m is the metal's Fermi energy measured from its band bottom. Poisson's equation becomes

w″ = w/ℓ², with ℓ² = 2ε_0E_m/(3n_me²).

The solution decays exponentially into the metal, so its total drop is its surface gradient times ℓ, which corresponds to a voltage Qℓ/ε_0. All three voltages are proportional to the same charge and add:

d/ε → d/ε + λ/ε_s + ℓ/ε_0.

Multiplied by ε_0, the first term is 1.0/4.0 = 0.25 nm. A depth of 0.3 nm adds 0.3/12.9 = 0.023 nm and reduces S to 0.168. A metal with 6×10²² electrons per cm³ has ℓ = 0.059 nm, and this alone reduces S to 0.152. Together they give 0.143, about a fifth below the simple value. Numerical slopes at φ_m = 4.9 eV, with the buried sheet, the screening metal and both, agree with these three values within 0.5 percent. The values with a buried sheet refer to the band edge at the sheet, which fixes the bands beyond it. At the interface itself the edge is φ_b − (e²Dλ/ε_s)(B − φ_b), so its slope is larger by the factor 1 + e²Dλ/ε_s = 1.42: 0.239 for the depth alone and 0.203 with the screening metal, both above 0.181. Whether depth lowers or raises the slope thus depends on the plane at which the barrier is read.

Depth and screening together change the slope far more than the depletion charge does in this example. The metal term is an estimate: at a real surface electrons spill outwards, which brings the screening charge closer to the layer and works against it. It is better read as an uncertainty in the electrical thickness than as a definite correction.

It also limits what a measured slope can reveal. Inverting S gives

D = (ε/e²d)(1/S − 1).

For S = 0.1 and the nominal layer, D = 1.99×10¹⁴ cm⁻² eV⁻¹. The slope fixes only the product of D and the total series term, so an error in electrical thickness passes directly into D.

**Stage 6: from barrier to current**

Without a layer, the current over the barrier is set by the barrier's top after image-force lowering. An electron at distance x from the metal plane then has energy

E(x) = φ_b − eF_s x − e²/(16πε_s x),

where F_s = Q_sc/ε_s is the magnitude of the semiconductor field at the interface. Setting the derivative to zero gives x² = e/(16πε_sF_s). The two subtracted terms are then equal, and their sum is

δ = √[e³F_s/(4πε_s)].

At φ_m = 4.9 eV, F_s = 0.047 MV/cm and δ = 23 meV. The lowering grows with the barrier, because the field does, and the slope over the five metals would fall slightly, from 0.181 to 0.180. The maximum lies 2.4 nm from the metal, however, so a layer of 1 nm is not thin beside it. The layer keeps the electron further from the metal, and its lower permittivity repels the electron. For the contact with a layer, 23 meV is therefore an upper estimate.

Tunnelling through the full width of the depletion region is negligible at this doping. In the depletion approximation, with the small kT term in W dropped, the barrier is a parabola, w = e²Ny²/(2ε_s), where y is now the distance from the inner edge of the depletion region. For an electron at the bulk band edge, with effective mass m, the WKB exponent is

(2/ħ)∫√(2mw) dy = (e/ħ)√(mN/ε_s) W².

With W² = 2ε_sw_s/(e²N), where w_s is the full band bending, this equals w_s/E_00, and

E_00 = (eħ/2)√[N/(mε_s)].

Here, with m = 0.067 m_e, E_00 = 2.0 meV while kT = 25.9 meV, so exp(−w_s/E_00) is far smaller than the thermal factor exp(−w_s/kT). Since E_00 grows as √N, heavy doping changes this. The estimate does not cover electrons within about kT of the top, where the barrier is thin and tunnelling can add appreciably to the current. The doping is 0.023 of the effective density of band states, so Boltzmann statistics are adequate in the bulk.

The layer itself must be crossed. For a rectangular tunnel barrier of 2 eV and the free-electron mass, the factor exp[−2d√(2m_eU)/ħ], with U the barrier height, is 5.1×10⁻⁷. At zero bias this does not alter the equilibrium occupation, though it can lengthen the time needed to reach it. It does reduce the current under bias. If the factor is left out when a barrier is deduced from the size of the current at 300 K, the barrier comes out too high by 14.5 kT, or 0.37 eV. The layer field tilts the tunnel barrier, so this error also varies by a few hundredths of an eV across the metals of the example. Under bias the two sides have different Fermi levels, the states may follow either, and the formula for S no longer suffices.

Temperature does not appear in S. At 400 K, with gap and neutrality level held fixed, the numerical slope is still 0.181. If B changes by δB on heating while χ stays fixed, the barrier shifts by (1 − S)δB. A change in χ shifts it further, by −S times that change.

**Beside real GaAs contacts**

Barriers on n-type GaAs are typically around 0.7 to 0.9 eV and depend weakly on the metal, with a slope of roughly 0.1. The model, at 0.8 to 1.0 eV and 0.18, lies in the same regime but somewhat high in both. Its D is very large beside that of a good oxide on silicon. The layer fields are of the order of the roughly 10 MV/cm at which good thick oxides break down, although the voltage stays below 0.6 V. The assumption most open to doubt is that the interface stays the same from metal to metal, since metals can react with GaAs and its oxide. If φ_0 differs by 0.1 eV between two metals, this alone shifts one barrier against the other by 0.819 × 0.1 eV = 82 meV, over a third of the 217 meV change across the example. If the layer is 0.5 nm thick instead of 1 nm, at the same D and ε, α halves to 2.26 and S becomes 0.31. Nor does a straight line through measured barriers show that the interfaces were alike. If φ_0 rose by 0.1 eV for each eV of work function, the line would stay straight, but its slope would be 0.181 − 0.082 = 0.099, and the D deduced from it would be wrong. The values behind the example are in the numerical output.

Values computed for the example and the checks

```
electron affinity 4.07 eV, gap 1.42 eV
neutrality level above valence edge 0.50 eV
pinned barrier, gap minus neutrality level 0.92 eV
layer thickness 1.0 nm
relative permittivity: layer 4.0, semiconductor 12.9
state density D 1.0e+14 1/(cm2 eV)
doping 1.0e+16 1/cm3, temperature 300 K
e^2 D 16.02 uF/cm2
layer capacitance eps/d 3.542 uF/cm2
e^2 D d/eps 4.524
slope S, simple formula 0.1810
slope fitted to grid barriers 0.1807
work function, barrier simple, barrier grid (eV), layer field (MV/cm)
  4.3  0.7951  0.7926  -5.65
  4.6  0.8494  0.8468  -3.19
  4.9  0.9037  0.9010  -0.74
  5.2  0.9580  0.9552  +1.72
  5.5  1.0123  1.0094  +4.18
grid slope at work function 4.9 eV for D in 1/(cm2 eV):
  D 0e+00: grid 0.9898, simple 1.0000
  D 1e+13: grid 0.6838, simple 0.6885
  D 1e+14: grid 0.1807, simple 0.1810
  D 1e+15: grid 0.0216, simple 0.0216
largest relative error of full slope formula in sweep 3.5e-05
tilted D, grid slope at 4.4 eV 0.1554, at 5.4 eV 0.2072
D implied by slope 0.1: 1.99e+14 1/(cm2 eV)
neglected effects; single values are for work function 4.9 eV
depletion width 334 nm
depletion charge 0.0534 uC/cm2
depletion capacitance 0.0342 uF/cm2
barrier shift by depletion charge -2.73 meV
largest field in semiconductor 0.0468 MV/cm
image-force lowering 22.9 meV
slope with image-force lowering 0.1797
state-charge depth 0.3 nm gives slope 0.1682
metal electron density 6e+22 1/cm3
metal screening 0.0586 nm gives slope 0.1519
charge depth and metal screening together give slope 0.1428
tunnelling energy E00 2.00 meV, kT 25.85 meV
layer transmission, 2 eV barrier: 5.1e-07
doping over band density 0.0230
bulk conduction edge above Fermi level 0.0975 eV
grid slope at 400 K, gap held fixed 0.1807
```
